# Pinch-off of a circular low-barrier patch in a Schottky contact: test program

```python
"""
Low-barrier circular patch in a Schottky contact (dipole-layer model).
Result under test: the axial electron energy
    V(z) = Vb (1 - z/W)^2 - D [1 - z/sqrt(z^2 + R^2)]
has a saddle above the patch energy Vb - D whenever 2R/W < D/Vb <= 1.
The saddle in fact appears slightly below D/Vb = 2R/W.
Vb: band bending, W: depletion width, R: patch radius, D: barrier deficit,
z: depth into the semiconductor. Lengths in nm, energies in eV.
Energy zero: conduction-band edge of the neutral bulk.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j1, zeta

# ---------- rough typical inputs: TiN on n-type silicon ----------
barrier = 0.60          # eV, barrier outside the patch
D = 0.20                # eV, deficit of the patch
R = 10.0                # nm
donors_cm3 = 1.0e16
eps_r = 11.7
Nc300_cm3 = 2.8e19      # effective density of states at 300 K
m_light, m_heavy = 0.19, 0.92   # silicon masses in electron masses
T = 300.0
neighbour_distance = 50.0       # nm, centre to centre

q = const.e
eps = eps_r * const.epsilon_0
curv = q * donors_cm3 * 1e6 / eps * 1e-18      # qN/eps in V/nm^2
coul = q / (4 * np.pi * eps) * 1e9             # q/(4 pi eps) in V nm
kT = const.k * T / q


def bulk_gap(temp):
    """Conduction-band edge minus Fermi level in the neutral bulk."""
    dos = Nc300_cm3 * (temp / 300.0) ** 1.5
    return const.k * temp / q * np.log(dos / donors_cm3)


def width(bending):
    return np.sqrt(2 * bending / curv)


Vn = bulk_gap(T)
Vb = barrier - Vn
W = width(Vb)


def dip(z, radius):
    return 1 - z / np.hypot(z, radius)


def axial(z, radius=R, bending=Vb):
    return bending * (1 - z / width(bending)) ** 2 - D * dip(z, radius)


def slope(z, radius=R, bending=Vb):
    w = width(bending)
    return (-2 * bending / w * (1 - z / w)
            + D * radius**2 / (z * z + radius**2) ** 1.5)


def turning(r):
    root = np.sqrt(9 - 16 * r * r)
    return (3 - root) / (8 * r), (3 + root) / (8 * r)


def saddle(radius=R, bending=Vb):
    x1, x2 = turning(radius / width(bending))
    z = brentq(slope, x1 * radius, x2 * radius, args=(radius, bending),
               xtol=1e-12)
    return z, axial(z, radius, bending)


zs, Vs = saddle()
assert 2 * R / W < D / Vb <= 1

# ---------- dipole layer from its surface integral ----------
nodes, weights = np.polynomial.legendre.leggauss(80)
rad = 0.5 * R * (nodes + 1)
ang = 2 * np.pi * np.arange(400) / 400
px = rad[:, None] * np.cos(ang)
py = rad[:, None] * np.sin(ang)
area = (0.5 * R * weights * rad)[:, None] * (2 * np.pi / 400)


def layer(x, y, z):
    dist2 = (x - px) ** 2 + (y - py) ** 2 + z * z
    return -D * z / (2 * np.pi) * np.sum(area / dist2**1.5)


def full(x, y, z):
    return Vb * (1 - z / W) ** 2 + layer(x, y, z)


for z in (3.0, 10.0, 40.0):
    assert abs(full(0, 0, z) - axial(z)) < 1e-9
assert abs(layer(5.0, 0, 0.3) + D) < 0.01      # inside the patch
assert abs(layer(15.0, 0, 0.3)) < 0.01         # outside the patch
h = 0.02
point = np.array([6.0, 3.0, 12.0])
lap = sum(full(*(point + h * e)) + full(*(point - h * e))
          - 2 * full(*point) for e in np.eye(3)) / h**2
assert abs(lap / curv - 1) < 0.01              # Poisson equation


def top(profile, lo, hi):
    res = minimize_scalar(lambda z: -profile(z), bounds=(lo, hi),
                          method="bounded", options={"xatol": 1e-8})
    return res.x, -res.fun


z_quad, V_quad = top(lambda z: full(0, 0, z), 3.0, 60.0)
assert abs(z_quad - zs) < 1e-3 and abs(V_quad - Vs) < 1e-9
Vrr = 1.5 * D * R**2 * zs / (zs**2 + R**2) ** 2.5
Vzz = curv - 2 * Vrr
h = 0.1
fd_rr = 2 * (full(h, 0, zs) - full(0, 0, zs)) / h**2
fd_zz = (full(0, 0, zs + h) + full(0, 0, zs - h)
         - 2 * full(0, 0, zs)) / h**2
assert abs(fd_rr / Vrr - 1) < 1e-3 and abs(fd_zz / Vzz - 1) < 1e-3
assert Vrr > 0 > Vzz and Vs > Vb - D
for z in (3.0, zs, 40.0):                       # axis is lowest at each depth
    line = np.array([full(x, 0, z) for x in np.linspace(0, 60, 61)])
    assert np.all(np.diff(line) > 0)

# ---------- thresholds in D/Vb, from scans of the potential ----------
u = np.linspace(0, 1, 20001)


def scaled(d, r):
    return (1 - u) ** 2 - d * (1 - u / np.hypot(u, r))


def has_maximum(d, r):
    step = np.diff(scaled(d, r))
    up, down = np.flatnonzero(step > 0), np.flatnonzero(step < 0)
    return up.size > 0 and down.size > 0 and up[0] < down[-1]


def exceeds_patch(d, r):
    v = scaled(d, r)
    return v[1:].max() > v[0] + 1e-14


def onset(test, r):
    lo, hi = 1.5 * r, 2.5 * r
    assert not test(lo, r) and test(hi, r)
    for _ in range(40):
        mid = 0.5 * (lo + hi)
        lo, hi = (lo, mid) if test(mid, r) else (mid, hi)
    return hi


def d_exist(r):
    x = turning(r)[0]
    return 2 * r * (1 - r * x) * (1 + x * x) ** 1.5


def d_above(r):
    x = (1 - np.sqrt(1 - 2 * r * r)) / (2 * r)
    return (2 * r - r * r * x) * np.sqrt(1 + x * x)


scan_rows = []
for r in (0.1, 0.25, 0.4):
    s_exist, s_above = onset(has_maximum, r), onset(exceeds_patch, r)
    assert abs(s_exist - d_exist(r)) < 1e-5
    assert abs(s_above - d_above(r)) < 1e-5
    assert abs(s_exist / (2 * r) - 1 + r * r / 6) < r**4
    assert abs(s_above / (2 * r) - 1 + r * r / 8) < r**4
    assert s_exist < s_above < 2 * r
    scan_rows.append((r, 2 * r, s_above, s_exist))

ratio = D / Vb
R_field = D * W / (2 * Vb)
R_above = W * brentq(lambda r: d_above(r) - ratio, ratio / 2, 0.55 * ratio)
R_exist = W * brentq(lambda r: d_exist(r) - ratio, ratio / 2, 0.55 * ratio)
R_mid = 0.5 * (R_field + R_above)
assert axial(1e-3, R_mid) < axial(0.0, R_mid)   # field not reversed
assert saddle(R_mid)[1] > Vb - D                # yet pinched off
z_thr, V_thr = saddle(R_field)
assert abs(z_thr / (2 * R_field**2 / (3 * W)) - 1) < 0.1


def small_patch_depth(radius):
    p = D * W / (2 * Vb * radius)
    return radius * np.sqrt(p ** (2 / 3) - 1)


assert abs(small_patch_depth(0.1) / saddle(0.1)[0] - 1) < 0.005
assert abs(small_patch_depth(R) / zs - 1) < 0.1

# ---------- bias at which the centre field stops being reversed ----------
V_release = D**2 / (2 * R**2 * curv)
for factor, sign in ((0.99, 1), (1.01, -1)):
    b = factor * V_release
    assert sign * (axial(1e-3, R, b) - axial(0.0, R, b)) > 0
reverse = 1.0
V_rev = saddle(R, Vb + reverse)[1]
eff_rev = barrier - (Vb + reverse - V_rev)

# ---------- neglected effects ----------
n = np.arange(2000)


def grounded(z, radius=R):
    """Patch function with the depletion edge held at fixed potential."""
    return np.sum(dip(z + 2 * n * W, radius)
                  - dip(2 * (n + 1) * W - z, radius))


k = np.linspace(1e-9, 40 / zs, 20001)
kernel = (np.exp(-k * zs) * np.expm1(-2 * k * (W - zs))
          / np.expm1(-2 * k * W))
assert abs(R * simpson(j1(k * R) * kernel, x=k) - grounded(zs)) < 1e-6
V_edge = top(lambda z: Vb * (1 - z / W) ** 2 - D * grounded(z), 3, 60)[1]
h = 1e-3
edge_gain = (grounded(0.0, R_field) - grounded(h, R_field)) / h * R_field - 1
assert abs(edge_gain / (zeta(3) * (R_field / W) ** 3 / 4) - 1) < 0.05

z_img, V_img = top(lambda z: axial(z) - coul / (4 * z), 3, 60)
V_flat = top(lambda z: Vb * (1 - z / W) ** 2 - coul / (4 * z), 0.5, 60)[1]
W_tail = width(Vb - kT)
V_tail = top(lambda z: Vb - curv * W_tail * z + curv * z * z / 2
             - D * dip(z, R), 3, 60)[1]

# random donors before a grounded plane: integral of the squared response
s = np.exp(np.linspace(-16, 20, 1201))
g, gw = np.polynomial.legendre.leggauss(200)


def ring(depth):
    a, b = abs(1 - depth), 1 + depth
    f = (1 / np.hypot(s, a) - 1 / np.hypot(s, b)) ** 2
    return trapezoid(2 * np.pi * s * s * f, x=np.log(s))


t = 0.5 * (g + 1)
total = sum(0.5 * w * (ring(a) + ring(1 + a)) for a, w in zip(t, gw))
total += sum(0.25 * w * ring(2 / a) * (2 / a) ** 2 for a, w in zip(t, gw))
assert abs(total / (4 * np.pi) - 1) < 2e-3
donors_nm3 = donors_cm3 * 1e-21
sigma = coul * np.sqrt(4 * np.pi * donors_nm3 * zs)
neighbour = layer(neighbour_distance, 0, zs)

h2m = const.hbar**2 / (const.m_e * q) * 1e18    # hbar^2/m_e in eV nm^2


def quantum(mass, curvature):
    return np.sqrt(h2m / mass * abs(curvature))


def flux_factor(mz, mx, my):
    """Quantum over classical thermal flux across a harmonic saddle."""
    a = quantum(mz, Vzz) / (2 * kT)
    out = a / np.sin(a)
    for m in (mx, my):
        b = quantum(m, Vrr) / (2 * kT)
        out *= b / np.sinh(b)
    return out


hw = quantum(m_light, Vzz)
z_grid = np.linspace(0, W, 2000)
E = np.linspace(0, Vs, 1500)
excess = np.clip(axial(z_grid)[None, :] - E[:, None], 0, None)
action = 2 * trapezoid(np.sqrt(2 * m_light * excess / h2m), x=z_grid, axis=1)
below = np.exp((Vs - E) / kT) / (1 + np.exp(np.minimum(action, 600)))
over = np.linspace(0, 25 * kT, 3000)
above = np.exp(-over / kT) / (1 + np.exp(-2 * np.pi * over / hw))
wkb = (trapezoid(below, x=E) + trapezoid(above, x=over)) / kT
harmonic = hw / (2 * kT) / np.sin(hw / (2 * kT))
assert abs(wkb - harmonic) < 0.05   # harmonic top against the whole profile
zero_point = quantum(m_light, Vrr)

T_hot = 400.0
Vb_hot = barrier - bulk_gap(T_hot)
z_hot, V_hot = saddle(R, Vb_hot)

# ---------- output ----------
print(f"barrier outside patch {barrier:.2f} eV, deficit D {D:.2f} eV")
print(f"patch radius R {R:.1f} nm, temperature {T:.0f} K")
print(f"donors {donors_cm3:.1e} cm^-3, relative permittivity {eps_r}")
print(f"density of states at 300 K {Nc300_cm3:.1e} cm^-3")
print(f"masses {m_light}, {m_heavy} electron masses")
print(f"bulk band edge minus Fermi level {Vn:.4f} eV")
print(f"band bending Vb {Vb:.4f} eV, depletion width W {W:.2f} nm")
print(f"D/Vb {ratio:.4f}, 2R/W {2*R/W:.4f} (no unit)")
print(f"saddle depth {zs:.3f} nm, small-patch estimate "
      f"{small_patch_depth(R):.3f} nm")
print(f"saddle energy {Vs:.4f} eV, patch energy {Vb-D:.4f} eV")
print(f"effective barrier from metal Fermi level {Vs+Vn:.4f} eV")
print(f"saddle curvatures: axial {Vzz:.3e}, radial {Vrr:.3e} eV/nm^2")
for radius in (5.0, 10.0, 20.0, 40.0):
    zz, vv = saddle(radius)
    print(f"R {radius:.0f} nm: 2R/W {2*radius/W:.4f}, depth {zz:.2f} nm, "
          f"effective barrier {vv+Vn:.4f} eV")
for r, a, b, c in scan_rows:
    print(f"R/W {r:.2f}: D/Vb at field reversal {a:.5f}, "
          f"above patch {b:.5f}, saddle exists {c:.5f}")
print(f"critical R: field reversal {R_field:.3f} nm")
print(f"critical R: saddle above patch {R_above:.3f} nm, "
      f"saddle exists {R_exist:.3f} nm")
print(f"at field-reversal R: saddle depth {z_thr:.3f} nm, "
      f"height above patch {1e3*(V_thr-Vb+D):.3f} meV")
print(f"band bending that ends field reversal {V_release:.2f} eV")
print(f"reverse bias for this {V_release-Vb:.2f} V")
print(f"effective barrier at {reverse:.0f} V reverse bias {eff_rev:.4f} eV")
print("Neglected effects:")
print(f"depletion-edge response: saddle shift {1e3*(V_edge-Vs):.3f} meV")
print(f"same, gain of patch field at critical R {100*edge_gain:.3f} %")
print(f"image force: saddle shift {1e3*(V_img-Vs):.2f} meV, "
      f"new depth {z_img:.2f} nm")
print(f"image force outside patch: shift {1e3*(V_flat-Vb):.2f} meV")
print(f"mobile electrons at edge: saddle shift {1e3*(V_tail-Vs):.2f} meV")
print(f"random donors: rms energy at saddle {1e3*sigma:.2f} meV")
print(f"mean donor spacing {donors_nm3**(-1/3):.1f} nm")
print(f"equal patch at {neighbour_distance:.0f} nm: shift "
      f"{1e3*neighbour:.2f} meV")
print(f"axial tunnelling flux factor, light mass: WKB {wkb:.4f}, "
      f"harmonic {harmonic:.4f}")
print(f"transverse zero-point energy, light mass {1e3*zero_point:.2f} meV")
print(f"harmonic flux factor, heavy axis normal "
      f"{flux_factor(m_heavy, m_light, m_light):.4f}")
print(f"harmonic flux factor, heavy axis in plane "
      f"{flux_factor(m_light, m_light, m_heavy):.4f}")
print(f"thermal energy {1e3*kT:.2f} meV")
print(f"degeneracy: donors / density of states {donors_cm3/Nc300_cm3:.2e}")
print(f"at {T_hot:.0f} K: Vb {Vb_hot:.4f} eV, depth {z_hot:.2f} nm, "
      f"effective barrier {V_hot+bulk_gap(T_hot):.4f} eV")
print(f"planar interface field {10*2*Vb/W:.4f} MV/cm")
print(f"patch-centre dipole field {10*D/R:.4f} MV/cm")
print("all assertions hold")
```

Printed output:

```
barrier outside patch 0.60 eV, deficit D 0.20 eV
patch radius R 10.0 nm, temperature 300 K
donors 1.0e+16 cm^-3, relative permittivity 11.7
density of states at 300 K 2.8e+19 cm^-3
masses 0.19, 0.92 electron masses
bulk band edge minus Fermi level 0.2052 eV
band bending Vb 0.3948 eV, depletion width W 225.95 nm
D/Vb 0.5066, 2R/W 0.0885 (no unit)
saddle depth 15.340 nm, small-patch estimate 14.831 nm
saddle energy 0.3106 eV, patch energy 0.1948 eV
effective barrier from metal Fermi level 0.5158 eV
saddle curvatures: axial -4.316e-04, radial 2.235e-04 eV/nm^2
R 5 nm: 2R/W 0.0443, depth 10.29 nm, effective barrier 0.5447 eV
R 10 nm: 2R/W 0.0885, depth 15.34 nm, effective barrier 0.5158 eV
R 20 nm: 2R/W 0.1770, depth 21.49 nm, effective barrier 0.4749 eV
R 40 nm: 2R/W 0.3541, depth 24.33 nm, effective barrier 0.4235 eV
R/W 0.10: D/Vb at field reversal 0.20000, above patch 0.19975, saddle exists 0.19967
R/W 0.25: D/Vb at field reversal 0.50000, above patch 0.49601, saddle exists 0.49469
R/W 0.40: D/Vb at field reversal 0.80000, above patch 0.78309, saddle exists 0.77749
critical R: field reversal 57.232 nm
critical R: saddle above patch 57.712 nm, saddle exists 57.878 nm
at field-reversal R: saddle depth 10.037 nm, height above patch 0.252 meV
band bending that ends field reversal 12.93 eV
reverse bias for this 12.54 V
effective barrier at 1 V reverse bias 0.4767 eV
Neglected effects:
depletion-edge response: saddle shift 0.008 meV
same, gain of patch field at critical R 0.478 %
image force: saddle shift -1.99 meV, new depth 15.64 nm
image force outside patch: shift -20.67 meV
mobile electrons at edge: saddle shift 1.80 meV
random donors: rms energy at saddle 5.40 meV
mean donor spacing 46.4 nm
equal patch at 50 nm: shift -1.11 meV
axial tunnelling flux factor, light mass: WKB 1.0099, harmonic 1.0109
transverse zero-point energy, light mass 9.47 meV
harmonic flux factor, heavy axis normal 0.9911
harmonic flux factor, heavy axis in plane 1.0041
thermal energy 25.85 meV
degeneracy: donors / density of states 3.57e-04
at 400 K: Vb 0.3115 eV, depth 16.32 nm, effective barrier 0.5219 eV
planar interface field 0.0349 MV/cm
patch-centre dipole field 0.2000 MV/cm
all assertions hold
```
